\section*{Steady excitation of one pumped Si-H bond in a chain}

Label the Si-H bonds of an infinite straight chain by an integer $j$, and let bond $0$ be the one that is pumped. Each bond is treated as an oscillator in its stretching mode. The symbol $N_j$ denotes the mean number of vibrational quanta on bond $j$, $N_{\rm th}$ the thermal value of that number, and $n_j=N_j-N_{\rm th}$ the excess. A quantum is lost to the solid at rate $g>0$ and hops to each of the two nearest neighbours at rate $w$, so the total hopping rate out of a bond is $2w$. The net pump rate is $G$. All four quantities $g$, $w$, $G$ and the coupling $J$ introduced below are rates or angular frequencies, given in ns$^{-1}$; electrical formulas are in SI units. The quantity sought is the steady excess on the pumped bond,
\begin{equation}
n_0=\frac{G}{\sqrt{g(g+4w)}} .
\label{main}
\end{equation}
It is a mean occupation, not a rate of bond breaking, and it rests on hopping that is incoherent, that is, described by rates and not by amplitudes.

The balance of quanta follows from the elementary jumps. For harmonic bonds holding $m_i$ and $m_j$ quanta, a jump from $i$ to $j$ has the rate $w\,m_i(1+m_j)$, because removing a quantum brings a factor $m_i$ and adding one brings $1+m_j$. The mean net flow from $i$ to $j$ is therefore
\begin{equation}
w\langle m_i(1+m_j)-m_j(1+m_i)\rangle=w(N_i-N_j).
\end{equation}
The products cancel, so no correlation between bonds enters. Exchange with the solid adds quanta at rate $gN_{\rm th}(1+m_j)$ and removes them at rate $g(1+N_{\rm th})m_j$; the mean gain is $g(N_{\rm th}-N_j)=-gn_j$. Tunnelling electrons raise bond $0$ at rate $U(1+m_0)$ and lower it at rate $Vm_0$. With $U=V=G$ the mean gain is $G(1+N_0)-GN_0=G$, a constant. Since the uniform thermal part drops out of every difference $N_i-N_j$,
\begin{equation}
\frac{dn_j}{dt}=G\,\delta_{j0}-g\,n_j+w\,(n_{j+1}+n_{j-1}-2n_j).
\label{rate}
\end{equation}

In the steady state the left side is zero. Away from the pump the equation is homogeneous with constant coefficients, and symmetry about bond $0$ suggests $n_j=n_0\lambda^{|j|}$. For $j\ge1$, division by $n_0\lambda^{j}$ gives
\begin{equation}
w\left(\lambda+\frac1\lambda\right)=g+2w,
\qquad\text{or}\qquad
w\lambda^2-(g+2w)\lambda+w=0 .
\end{equation}
The discriminant is $(g+2w)^2-4w^2=g^2+4gw=g(g+4w)$. The product of the two roots is $1$ and their sum is positive, so one root lies below $1$ and the other above it. The excitation must not grow with distance, which selects
\begin{equation}
\lambda=\frac{g+2w-\sqrt{g(g+4w)}}{2w}.
\label{lambda}
\end{equation}
At bond $0$ both neighbours hold $\lambda n_0$, and Eq.~(\ref{rate}) becomes
\begin{equation}
G=(g+2w)n_0-2w\lambda n_0 .
\end{equation}
By Eq.~(\ref{lambda}), $2w\lambda=g+2w-\sqrt{g(g+4w)}$. The terms $g+2w$ cancel, leaving $G=n_0\sqrt{g(g+4w)}$, which is Eq.~(\ref{main}).

Hopping moves quanta but does not destroy them. Summing the steady form of Eq.~(\ref{rate}) over all $j$ removes the hopping terms and gives
\begin{equation}
\sum_j n_j=\frac Gg ,
\label{total}
\end{equation}
whatever the value of $w$. The chain as a whole holds what an isolated pumped bond would hold; hopping only spreads it. If instead every bond were pumped at rate $G$, the uniform solution $n_j=G/g$ would satisfy the balance with no net flow, and hopping would have no effect on the mean.

The same result can be reached by following single quanta in time. A quantum placed on bond $0$ at time zero is on bond $j$ with probability $p_j(t)$, which obeys Eq.~(\ref{rate}) without the pump. The combination $\sum_j p_j e^{-ikj}$ starts at $1$ and decays at the rate $g+2w(1-\cos k)$, because the two neighbours contribute the factors $e^{ik}$ and $e^{-ik}$. Inverting the sum gives
\begin{equation}
p_0(t)=e^{-gt}\int_{-\pi}^{\pi}\frac{dk}{2\pi}\,e^{-2w(1-\cos k)t}.
\label{return}
\end{equation}
The steady occupation is the sum over all earlier arrivals, $n_0=G\int_0^\infty p_0(t)\,dt$. Doing the time integral first, and then substituting $u=\tan(k/2)$, for which $\cos k=(1-u^2)/(1+u^2)$ and $dk=2\,du/(1+u^2)$, one finds
\begin{align}
n_0&=G\int_{-\pi}^{\pi}\frac{dk}{2\pi}\,\frac{1}{g+2w-2w\cos k}
=\frac{G}{\pi}\int_{-\infty}^{\infty}\frac{du}{g+(g+4w)u^2}\nonumber\\
&=\frac{G}{\sqrt{g(g+4w)}} .
\end{align}
The two factors under the root are the decay rates of the uniform pattern, $k=0$, and of the alternating pattern, $k=\pi$. Equation~(\ref{return}) also shows how fast the steady state is reached. The integral in it decreases with time, so if the pump is switched on at time zero, the fraction of $n_0$ still missing at time $t$ is at most $e^{-gt}$.

For slow hopping, $w\ll g$, expansion of the root gives $n_0\approx(G/g)(1-2w/g)$: a quantum rarely leaves before it decays. For fast hopping, $w\gg g$,
\begin{equation}
n_0\approx\frac{G}{2\sqrt{gw}} .
\end{equation}
The profile explains this form. Writing $\lambda=1-\epsilon$ in $\lambda+1/\lambda-2=g/w$ gives $\epsilon^2\approx g/w$, so the excitation extends over about $1/\epsilon\approx\sqrt{w/g}$ bonds on each side. The fixed total $G/g$ is shared among roughly $2\sqrt{w/g}$ bonds. The occupation thus falls as the inverse square root of $w$, not as $1/w$, because quanta that leave bond $0$ in one dimension often come back.

The assumptions about the pump can be relaxed. If $U\ne V$, its mean contribution is $U-(V-U)n_0$, apart from a small thermal term, and the balance at bond $0$ gives $n_0=U/[\sqrt{g(g+4w)}+V-U]$, as long as the denominator is positive. If each bond can hold at most one quantum, the pump raises it at rate $G(1-n_0)$ and lowers it at rate $Gn_0$. The hopping law stays linear, since the probability that both bonds are occupied cancels between the two directions. Replacing $G$ by $G(1-2n_0)$ in Eq.~(\ref{main}), with the thermal part neglected, and solving for $n_0$ gives
\begin{equation}
n_0=\frac{GS}{1+2GS},\qquad S=\frac1{\sqrt{g(g+4w)}} .
\label{sat}
\end{equation}
The linear result is recovered when $GS\ll1$. A real anharmonic bond is not a two-level system. It can take a second quantum, which is out of resonance with the neighbours and stays on bond $0$. This adds about $2(G/g)n_0$ to the mean, so for such bonds the linear result needs the stronger condition $G\ll g$.

The hopping rate itself comes from a coherent coupling interrupted by dephasing. Take two bonds $a$ and $b$ sharing one quantum, with coupling energy $\hbar J$ and detuning $D=\omega_a-\omega_b$. Let the coherence $\rho_{ab}$ decay at rate $A$. The commutator with the Hamiltonian gives
\begin{align}
\dot\rho_{aa}&=-g\rho_{aa}-iJ(\rho_{ba}-\rho_{ab}),\\
\dot\rho_{ab}&=-(A+iD)\rho_{ab}+iJ(\rho_{aa}-\rho_{bb}).
\end{align}
When $A$ is much larger than $J$ and $g$, the coherence follows the populations, and its derivative may be set to zero:
\begin{equation}
\rho_{ab}=\frac{iJ(A-iD)}{A^2+D^2}(\rho_{aa}-\rho_{bb}).
\end{equation}
Since $\rho_{ba}=\rho_{ab}^*$, the coupling term in $\dot\rho_{aa}$ is $-iJ(-2i\,{\rm Im}\,\rho_{ab})=-2J\,{\rm Im}\,\rho_{ab}$. It equals $-w(\rho_{aa}-\rho_{bb})$ with
\begin{equation}
w=\frac{2J^2A}{A^2+D^2}.
\label{w}
\end{equation}
In a chain, $\rho_{ab}$ is also linked to coherences between more distant bonds. Dropping these is a second use of $J\ll A$. For the steady $n_0$ the error is mild when $A\gg g$: with nearest-neighbour coupling and $A/g=188$, the full dephased chain lies above Eq.~(\ref{main}) by 1.3\% at $J/A=0.17$, 8\% at $1.9$ and 11\% at $5$, whereas for $A/g=5$ the excess at $J/A=1.9$ is 36\%. To find $A$, let each bond suffer independent pure dephasing at rate $\gamma$. The coherence between its ground and first excited states decays at $g/2+\gamma$, so its absorption line has full angular width $g+2\gamma$. The coherence between two bonds decays at that same rate, $g$ from loss and $\gamma$ from each bond. Hence $A$ is the full angular linewidth, provided the line is homogeneous. Static disorder in the bond frequencies widens a measured line without adding to $A$, and it makes $n_0$ vary from bond to bond. In the example below, if only 0.5 or 0.2 cm$^{-1}$ of the 1 cm$^{-1}$ width is homogeneous, the middle 80\% of bonds lie between 0.8 and 1.0, or between 0.75 and 1.5, times the value obtained by taking the whole width as $A$.

A line of monohydride Si-H bonds along a step edge on silicon, pumped by a scanning tunnelling tip, is a case close to the chain. The following inputs are rough typical values: spacing $d=0.384$ nm, stretch wavenumber 2100 cm$^{-1}$ (a quantum of 0.260 eV), lifetime 1 ns, linewidth 1 cm$^{-1}$, temperature 300 K. The effective dynamic charge $q=0.1\,e$ is meant to include screening by the surface and is the least certain of them. The bare dipole derivative of a Si-H bond in SiH$_4$ has magnitude $0.33\,e$ in Hartree-Fock theory with the cc-pVDZ and aug-cc-pVDZ bases ($0.34\,e$ with cc-pVTZ, $0.40\,e$ with 6-31G*, $0.27\,e$ in B3LYP/cc-pVDZ). The unscreened value $0.33\,e$ would give $J/A\approx1.8$, outside the condition $J\ll A$. The transition amplitude $\sqrt{\hbar/2m\omega}$, with $m$ the reduced mass of Si and H, is 0.00908 nm, so the transition dipole is $\mu=0.000908\,e\,$nm. For parallel point dipoles perpendicular to the line, with coupling through the Si-Si bonds neglected,
\begin{equation}
J=\frac{\mu^2}{4\pi\epsilon_0\hbar d^3}=31.9\ \text{ns}^{-1},
\qquad A=188\ \text{ns}^{-1}.
\end{equation}
The point-dipole form is itself rough at this spacing: for two parallel Si-H bonds 0.384 nm apart in Si$_3$H$_8$, Hartree-Fock theory in the small 6-31G* basis gives a coupling about 30\% above the point-dipole value for the same charge, and in the cc-pVDZ basis about 50\% above it, so this excess is not converged. The ratio $J/A=0.17$ is small enough for hopping to be a fair description. With $D=0$, Eq.~(\ref{w}) gives
\begin{equation}
w=\frac{2(31.87)^2}{188.4}=10.8\ \text{ns}^{-1},
\end{equation}
against $g=1$ ns$^{-1}$. A current of 1 nA of which a fraction 0.001 excites the bond supplies $G=0.00624$ ns$^{-1}$. Then
\begin{equation}
n_0=\frac{0.00624}{\sqrt{1\times(1+4\times10.79)}}
=\frac{0.00624}{6.64}=9.4\times10^{-4}.
\end{equation}
An isolated bond would hold $G/g=6.2\times10^{-3}$, so hopping lowers the excitation to 0.15 of that value. This factor, and the breaking factors below, assume that the whole current passes through bond $0$. A real tip also pumps the neighbours: for a current profile $e^{-10x^2/L}$, with $x$ and $L$ in nm, the factor is 0.18, 0.20 and 0.27 for $L=0.7$, 1 and 2. Adjacent bonds differ by the factor $\lambda=0.74$, and the profile falls by a factor $e$ in 1.27 nm. A direct solution of the rate equations for 61 bonds gives the same $n_0$ to the digits shown in the numerical output.

Several neglected effects are small here. Solving the full density matrix for 61 bonds with the same $J$ and $A$ raises $n_0$ by 1.3\% relative to the formula. Allowing hops between all pairs on the line, with rates falling as the inverse sixth power of distance, lowers it by 2.7\%. Saturation according to Eq.~(\ref{sat}) lowers it by 0.2\%; a second quantum trapped on the pumped bond adds $2G/g=1.2\%$, for a net rise of about 1\%. The thermal occupation, $4.2\times10^{-5}$, is 4.5\% of $n_0$ and adds to it in the total.

The frequency of the pumped bond matters far more. The field of the tip shifts it, and the neighbours may then be out of resonance. Let the two links at bond $0$ have the rate $w'$ while all others keep $w$. Beyond bond $1$ the profile still falls by $\lambda$ per bond, so the balance at bond $1$ is
\begin{equation}
w'(n_0-n_1)=\kappa n_1,\qquad \kappa=g+w(1-\lambda).
\end{equation}
This gives $n_1=w'n_0/(w'+\kappa)$ and $n_0-n_1=\kappa n_0/(w'+\kappa)$. Inserting the difference into $G=gn_0+2w'(n_0-n_1)$ yields
\begin{equation}
n_0=\frac{G}{g+2w'\kappa/(w'+\kappa)} .
\label{tip}
\end{equation}
For $w'=w$ this returns to Eq.~(\ref{main}): the equation for $\lambda$ gives $\kappa=w/\lambda-w$, so that $w\kappa/(w+\kappa)=w(1-\lambda)$. For an assumed shift of 5 cm$^{-1}$, five linewidths, Eq.~(\ref{w}) gives $w'=w/26=0.41$ ns$^{-1}$. With $\kappa=3.8$ ns$^{-1}$ the denominator of Eq.~(\ref{tip}) is 1.75 ns$^{-1}$ and $n_0=3.6\times10^{-3}$, which is 3.8 times the uniform-chain value. The density matrix with the same shift gives $3.6\times10^{-3}$ as well. The total excitation is still $G/g$, so the pumped bond now holds 0.57 of it, against 0.15 in the uniform chain. These numbers assume that only bond $0$ is shifted. A real tip field also shifts the neighbours, and only differences between adjacent bonds count: a peak shift of 5 cm$^{-1}$ that falls off along the line as $(1+x^2/h^2)^{-3/2}$ gives factors of 2.7, 1.5 and 1.1 for $h=0.4$, 1 and 2 nm in place of 3.8.

A real step edge also borders a terrace, whose Si-H bonds can accept quanta. Model the surroundings as a flat triangular lattice of the same spacing, with hops between all pairs and without a tip shift. A lattice on both sides of the line, detuned from it by 5 cm$^{-1}$, reduces $n_0$ to 0.59 of the chain value, and a lattice on one side only to 0.72. With no detuning the factors are 0.17 and 0.27, and the one-dimensional formula is then of no use. These are hopping-model values and are only rough in two dimensions: on a two-sided patch of 315 bonds the density matrix with dipolar coupling between all pairs gives 0.68 for a terrace 5 cm$^{-1}$ above the step, 0.53 for one 5 cm$^{-1}$ below, and 0.23 with no detuning. Equation~(\ref{main}) therefore applies quantitatively to a line that is well isolated in frequency from its surroundings, under a tip that detunes adjacent bonds from one another by much less than a linewidth. The second condition is demanding: a Morse bond with $q=0.1\,e$ and the anharmonicity used below shifts by 2.9 cm$^{-1}$ per V/nm, so for $h=1$ nm a field of 1 V/nm at the bond raises $n_0$ by 18\% and a field of 3 V/nm doubles it. This shift counts only the part of the dipole that is linear in the bond length; the curvature of the dipole function found for SiH$_4$ in Hartree-Fock theory would make it about a quarter larger. For the rough inputs above, the tip taken alone raises the number and the terrace taken alone lowers it. The two effects do not combine as independent factors. With the two-sided terrace detuned by 5 cm$^{-1}$, a shift of bond $0$ alone by 5 cm$^{-1}$ away from the terrace frequency raises $n_0$ from 0.59 to 2.9 times the chain value in the hopping model, while the same shift toward it brings the bond into resonance with the terrace and lowers $n_0$ to 0.22. The dynamic charge matters too: at fixed linewidth $w$ varies as $q^4$, so in the fast-hopping limit $n_0$ varies as $q^{-2}$.

Bond breaking by successive excitation needs several quanta on one bond. Anharmonicity lowers the step from the first to the second level by an amount taken here as 70 cm$^{-1}$. The second quantum is thus out of resonance with an unexcited neighbour. Its transfer has the coupling $\sqrt2J$, which doubles the rate in Eq.~(\ref{w}); with the same $A$, hopping to both neighbours together proceeds at $4w/(1+70^2)=0.009$ ns$^{-1}$, against a decay rate $2g=2$ ns$^{-1}$. For $q=0.1\,e$, only the first quantum spreads appreciably, and the argument below assumes this. The second-quantum rate grows as $q^4$, to 0.14 ns$^{-1}$ at $0.2\,e$ and 1.0 ns$^{-1}$ at $0.33\,e$; in a hopping model with all two-quantum states, the rate of reaching the third level then falls about 6\% and 34\% below the rule derived here, against 0.4\% at $0.1\,e$. Suppose that the bond breaks on reaching level $M\geq2$, and keep harmonic rates for the climb. Let $P_m$ be the probability of level $m$ on bond $0$. For $G\ll g$, level $m+1$ gains at rate $(m+1)GP_m$ and loses at rate $(m+1)gP_{m+1}$, so $P_{m+1}=(G/g)P_m$ for $m\ge1$. With $P_1\approx n_0$, the breaking rate is
\begin{equation}
R=MG\,P_{M-1}=MG\left(\frac Gg\right)^{M-2}n_0 .
\end{equation}
Hopping enters through $n_0$ alone. At fixed $G$, $g$ and $M$ it reduces $R$ once, by the factor $g/\sqrt{g(g+4w)}$, and not once per level. A solution of the level populations for $M=4$, $w=5g$ and $G=10^{-5}g$ gives the ratio 0.2182, in agreement with $1/\sqrt{21}$. In the step-edge example the factor is 0.15 without a tip shift, and $3.57/6.24=0.57$ with the shift of 5 cm$^{-1}$ on bond $0$ alone. These values neglect the thermal occupation, which adds to $P_1$ and is not diluted by hopping; at 300 K it raises the first factor to about 0.16.

The situation at a Si/SiO$_2$ interface is different. Passivated defects with a density of roughly $10^{12}$ cm$^{-2}$ would lie 10 nm apart on a square grid. Dipolar coupling falls as $d^{-3}$ and the hopping rate as $d^{-6}$, so with the other inputs unchanged $w$ drops to $3.5\times10^{-8}$ ns$^{-1}$. Spread among bonds at that distance is then negligible and $n_0=G/g$ to the precision computed. Disorder in the bond frequencies would weaken the transfer further. Random placement brings the mean nearest-neighbour distance down to 5 nm; at equal frequencies 4 to 5\% of the bonds then lose more than 1\% of $G/g$ to a close neighbour, and the closest pairs lose nearly half. In this model most such bonds are excited on their own, and the dilution found for a dense chain offers them no protection.

\section*{Calculated quantities}
\begin{verbatim}
Bond spacing                         0.384 nm
Stretch wavenumber                   2100 cm^-1
Stretch quantum                      0.2604 eV
Lifetime                             1.0 ns
Linewidth (full)                     1.0 cm^-1
Effective dynamic charge             0.10 e
Tunnel current                       1.0 nA
Inelastic fraction                   0.0010
Temperature                          300 K
Transition amplitude                 0.00908 nm
Transition dipole                    0.000908 e nm
Coupling J as wavenumber             0.1692 cm^-1
Coupling J as angular frequency      31.873 ns^-1
Coherence decay A                    188.37 ns^-1
Ratio J/A                            0.1692
Decay rate g                         1.000 ns^-1
Hopping rate w per neighbour         10.786 ns^-1
Pump rate G                          0.006242 ns^-1
sqrt(g(g+4w))                        6.6442 ns^-1
n0, chain formula                    9.3939e-04 quanta
n0, direct rate matrix               9.3939e-04 quanta
G/g, isolated bond = chain total     6.2415e-03 quanta
Reduction factor n0 g/G              0.1505
Ratio lambda of adjacent bonds       0.7384
Decay length of the profile          1.266 nm
n0 with residual coherence           9.5147e-04 quanta
  change from formula                +1.29 %
n0 with all dipolar hops on line     9.1390e-04 quanta
  change from formula                -2.71 %
Tip shift of pumped bond             5.0 cm^-1
n0 with tip shift, hopping           3.5697e-03 quanta
n0 with tip shift, density matrix    3.5706e-03 quanta
  hopping result / chain formula     3.800
Terrace detuning                     5.0 cm^-1
n0 with detuned terrace              5.5546e-04 quanta
  ratio to chain formula             0.591
n0 with resonant terrace             1.5680e-04 quanta
  ratio to chain formula             0.167
Thermal occupation                   4.227e-05 quanta
  thermal / n0                       4.50 %
Two-level saturation change          -0.188 %
Hot-band shift                       70 cm^-1
Second-quantum hopping, both sides   0.00880 ns^-1
Second-quantum decay 2g              2.000 ns^-1
Four-rung test: breaking ratio, w=5g 0.21822
Sparse oxide-interface spacing       10.0 nm
Hopping rate at that spacing         3.458e-08 ns^-1
n0 g/G at that spacing               1.000000
\end{verbatim}
